\section*{Why the Lotgering factor is not the oriented volume fraction}

\section{The argument under review}

The manuscript concerns an AlN film 1000 nm thick, with a tilt distribution of the $c$ axes about the film normal of $2^\circ$ full width at half maximum. From a symmetric $\theta$--$2\theta$ scan the authors form
\begin{equation}
f=\frac{P-P_0}{1-P_0},\qquad
P=\frac{\sum_{00l}I_j}{\sum_j I_j},
\label{def}
\end{equation}
where $I_j$ is the integrated intensity of line $j$ and $P_0$ is the value of $P$ for a randomly oriented film. They find $f=0.964$ and write that 96\% of the volume is oriented. Their reasoning is that $f=0$ for a random film, $f=1$ for a fully oriented one, and $f$ is linear in $P$; a mixture should therefore lie proportionally between the end points.

The end points are right for a narrow, well-aligned texture, and $f$ is indeed linear in $P$. The open question is whether $P$ is linear in the volume fraction. It is a ratio, and its denominator also changes when random grains are replaced by oriented ones. The authors' own picture of the film, a mixture of two kinds of grain, is enough to settle the matter.

\section{The mixture worked out}

Let a volume fraction $v$ consist of fibre-textured grains, with $c$ axes along the normal and random rotation about it. The remainder, $1-v$, is random. Both parts have the same composition and density and are distributed uniformly in depth. Different grains scatter incoherently, so their intensities add; scattering within each grain is kinematic, so its intensity is proportional to its volume. There are many grains, and background and substrate peaks have been removed.

For a wholly random film, let $r_j$ be the share of line $j$ in the summed intensity, so that $\sum_j r_j=1$ and $P_0=\sum_{00l}r_j$. For a wholly textured film of equal volume, line $j$ changes by a factor $G_j$: the density of its plane normals in the directions accepted by the diffractometer, in multiples of the random density. With the random film's total intensity as unit,
\begin{equation}
I_j=r_j\left[(1-v)+vG_j\right].
\label{mix}
\end{equation}

Suppose first that the textured grains contribute to $00l$ lines alone, so $G_j=0$ for the others. Define
\begin{equation}
A=\sum_{00l}r_jG_j .
\label{A}
\end{equation}
This is the total scan intensity of a wholly textured film divided by that of a wholly random film of equal volume. Summing Eq.~(\ref{mix}) gives
\begin{equation}
P=\frac{(1-v)P_0+vA}{D},\qquad D=1-v+vA .
\end{equation}
Subtracting $P_0$ over the common denominator, we obtain
\begin{align}
P-P_0&=\frac{(1-v)P_0+vA-P_0(1-v)-P_0vA}{D}\nonumber\\
&=\frac{vA(1-P_0)}{D}.
\end{align}
The factor $1-P_0$ cancels in Eq.~(\ref{def}), leaving
\begin{equation}
f=\frac{vA}{1-v+vA}.
\label{main}
\end{equation}
The numerator is the intensity diffracted by the textured grains and the denominator is the whole diffracted intensity. Thus $f$ is an intensity fraction. To compare it with the volume fraction, write
\begin{equation}
f-v=\frac{v\left[A-(1-v)-vA\right]}{D}
=\frac{v(1-v)(A-1)}{D}.
\label{difference}
\end{equation}
For $0<v<1$ the two agree only if $A=1$. If $A>1$, $f$ overstates the oriented volume; if $A<1$, it understates it.

Equation~(\ref{main}) also gives $1-f=(1-v)/D$. Dividing $f$ by this yields
\begin{equation}
\frac{v}{1-v}=\frac{1}{A}\,\frac{f}{1-f}.
\label{odds}
\end{equation}
For small $v$, with $vA\ll1$, $f\simeq Av$. The value $f=1/2$ is reached at $v=1/(1+A)$. Everything now depends on the size of $A$.

\section{How strongly a diffractometer favours aligned grains}

An incident ray diffracts into a cone of half-angle $2\theta$. The intensity in each direction on the cone is proportional to the density of plane normals that bisect the reversed incident ray and the diffracted ray. The gain $G$ is this density averaged over accepted rays and divided by its random value. Each crystallite has one $c$-axis line, which meets the upper hemisphere once, so the random density is $1/(2\pi)$ per steradian. If $p$ is the textured density normalized to one over that hemisphere, then
\begin{equation}
G=2\pi\langle p\rangle .
\end{equation}

Consider focusing geometry with full equatorial divergence $\alpha$ and a narrow receiving slit. (A strip detector accepts a wider range of tilts; with a $3^\circ$ opening it would lower $A$ for the $2^\circ$ film below by about 11\%, and for a perfect texture by much more.) A ray inclined by $a$ to the central ray, with $|a|<\alpha/2$, meets the surface at angle $\theta+a$. To diffract through the fixed deviation $2\theta$ it needs planes tilted by $a$ in the scattering plane. Accepted equatorial tilts are therefore uniform over a width $\alpha$, with density $1/\alpha$.

For the axial direction, let $b_i$ and $b_f$ be the small angles of the incident and diffracted rays out of the scattering plane. The scattering vector has length $2k\sin\theta$, with $k$ the wavenumber, and axial component $k(b_f-b_i)$. The required axial tilt is
\begin{equation}
\chi=\frac{b_f-b_i}{2\sin\theta}.
\label{tilt}
\end{equation}
Take equal Soller slits in both beams, with triangular transmission of half-base $\Delta$. The normalized distribution of each angle is $w(b)=(1-|b|/\Delta)/\Delta$ for $|b|<\Delta$.

For perfect texture $p$ is a delta function in both tilts. The equatorial average is $1/\alpha$. The axial one is
\begin{align}
\langle\delta(\chi)\rangle
&=2\sin\theta\int_{-\Delta}^{\Delta}w(b)^2\,db\nonumber\\
&=\frac{4\sin\theta}{\Delta^2}\int_0^\Delta\left(1-\frac b\Delta\right)^2db
=\frac{4\sin\theta}{3\Delta},
\end{align}
because $\delta(x/c)=c\,\delta(x)$ for $c>0$, and the last integral is $\Delta/3$. Hence, at leading order in the ray angles,
\begin{equation}
G=\frac{2\pi}{\alpha}\,\frac{4\sin\theta}{3\Delta}.
\label{perfect}
\end{equation}
The gain is finite because the instrument accepts a finite range of normals. If that range is narrowed while the texture stays perfect, $A\to\infty$ and $f\to1$ for any fixed $v>0$. In this limit $f$ carries no information about the oriented volume.

For a Gaussian tilt distribution with standard deviation $\sigma$ along each tilt direction, the two averages become
\begin{align}
G&=\frac{2\pi}{\alpha}\,
\operatorname{erf}\!\left(\frac{\alpha}{2\sqrt2\,\sigma}\right)X,\\
X&=\iint w(b_i)w(b_f)\,
\frac{e^{-\chi^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma}\,db_i\,db_f ,
\end{align}
with $\chi$ from Eq.~(\ref{tilt}). If $\sigma$ is much larger than the accepted tilts, but still small in radians, each average tends to $1/(\sqrt{2\pi}\sigma)$ and $G\to1/\sigma^2$. The gain then measures the sharpness of the texture, which is a different property from its volume.

\section{Numbers for the AlN film}

I take lattice parameters $a=0.311$ nm and $c=0.498$ nm, internal parameter $u=0.382$, wavelength 0.1541 nm and a scan from $30^\circ$ to $80^\circ$ in $2\theta$. The optics have $\alpha=0.50^\circ$ and $\Delta=2.50^\circ$.

The shares $r_j$ follow from multiplicity, the squared structure factor and the powder factor $(1+\cos^22\theta)/(\sin^2\theta\cos\theta)$. For a film of thickness $t$ and absorption coefficient $\mu$ there is a further factor $1-e^{-2\mu t/\sin\theta}$, obtained by integrating the attenuation over depth; here $\mu t=0.012$. Atomic form factors come from spherically averaged Hartree--Fock atoms in the def2-TZVP basis. This leaves out bonding charge and electron correlation. Using spin-polarized atoms, or the ions Al$^+$ and N$^-$, raises $P_0$ by at most 0.002 and $A$ for the $2^\circ$ film by about 1\%, so the last digits below belong to this choice of atoms.

The 002 and 004 lines carry 15.75\% and 0.28\% of the random intensity, so $P_0=0.1603$. For perfect texture Eq.~(\ref{perfect}) gives gains of 6808 and 13616. The second is twice the first because $\sin\theta$ doubles from 002 to 004. Thus
\begin{equation}
A\simeq0.1575\times6808+0.0028\times13616\simeq1.11\times10^3 .
\end{equation}

For the $2^\circ$ film, $\sigma=0.849^\circ$ and the gains are 1489 and 2596, which give $A\simeq242$. Integration over exact three-dimensional diffraction cones gives 1488 for 002, in support of the small-angle formula. The limit $1/\sigma^2\simeq4550$ is not reached. The reason is the axial window: the variance of $b_f-b_i$ is $\Delta^2/3$, so the root-mean-square accepted tilt at 002 is $\Delta/(2\sqrt3\sin\theta)\simeq2.3^\circ$, larger than $\sigma$.

With cell, scan range and optics held fixed, Eq.~(\ref{main}) gives:
\begin{center}
\begin{tabular}{ccc}
$v$ & $f$, perfect & $f$, $2^\circ$ film\\
0.001 & 0.526 & 0.195\\
0.010 & 0.918 & 0.710\\
0.100 & 0.992 & 0.964\\
0.500 & 0.999 & 0.996
\end{tabular}
\end{center}
The third row contains the manuscript's value. For the $2^\circ$ film,
\begin{equation}
f=\frac{0.1\times241.9}{0.9+0.1\times241.9}\simeq0.964 .
\end{equation}
Within this model, the reported $f$ corresponds to 10\% oriented volume, not 96\%. Nor can $f$ be converted without knowing the tilt distribution: $f=0.9$ means $v=0.8\%$ for perfect texture and $3.6\%$ for the $2^\circ$ film.

The top of the scale is especially insensitive. At $v=0.5$ in the $2^\circ$ film, the strongest line outside the $00l$ series has only $1.2\times10^{-3}$ of the 002 intensity. If such lines are lost in the background, the evaluation returns $f=1$ although half the volume is random.

A direct count tests the mixing law without the diffractometer formula. I generated 500\,000 grains with $v=0.05$ and $\sigma=4^\circ$, and accepted plane normals within a cone of half-angle $\gamma=5^\circ$ about the film normal. A random $c$-axis line falls in this cone with probability $1-\cos\gamma$. For a textured density proportional to $\exp[(\cos\chi-1)/\sigma^2]$, where $\chi$ now denotes the total tilt, the probability is $1-\exp[-(1-\cos\gamma)/\sigma^2]$ for narrow texture. Their ratio is the gain; multiplied by $P_0$ it gives $A=22.8$. Equation~(\ref{main}) predicts $f=0.546$, and the count gives 0.543.

\section{Two cases in which $f$ is too small}

The error does not have a fixed sign. First, let the textured grains also feed other lines. Let $P_T$ be the $00l$ share of the textured component alone, and let $x$ be that component's share of the total intensity. Intensities add, so
\begin{equation}
P=(1-x)P_0+xP_T .
\end{equation}
Subtracting $P_0$ and dividing by $1-P_0$ gives
\begin{equation}
f=x\,\frac{P_T-P_0}{1-P_0}=x f_T ,
\end{equation}
where $f_T$ is the Lotgering factor of the textured component. Even at $v=1$, where $x=1$, a broad texture has $f=f_T<1$. For a density proportional to $\exp[(\cos\chi-1)/\sigma^2]$ with $\sigma=15^\circ$, using the pole density at the film normal, $f=0.926$ at $v=1$. A count with 500\,000 grains and the same $5^\circ$ cone gives 0.921; the difference comes almost entirely from averaging over the finite range of tilts in the cone. For this $\sigma$ the understatement is confined to nearly complete texture: $f<v$ only above $v\simeq0.88$, while at $v=0.5$ the factor is 0.66 and still too large. For a broader texture it sets in earlier, near $v=0.43$ for $\sigma=20^\circ$. At such widths the form of the density matters: for $\exp(-\chi^2/2\sigma^2)$ the two thresholds are $v\simeq0.89$ and $0.49$.

In the $2^\circ$ film this leakage is negligible if the Gaussian form holds, since, among the other lines in the scan range, the plane normal nearest to $c$ (that of 103) lies $31.6^\circ$ from it. Extended tails matter more through $A$. At the same $2^\circ$ full width, a density proportional to $(1+\chi^2/w^2)^{-3/2}$, with $\chi$ the total tilt and $w$ set by that width, gives $A\simeq116$, and $f=0.964$ then means about 19\% oriented volume. The measured tilt distribution is needed, not only its width.

Second, let a perfect texture be misaligned in the scattering plane by more than $\alpha/2$. At leading order no accepted ray then finds a textured grain in reflecting position. Thus $A=0$, and $f=0$ for every $v<1$. At $v=1$ there is no diffracted intensity and $f$ is undefined. A finite tilt spread softens this failure. For the $2^\circ$ film, a misalignment of $1^\circ$ lowers $A$ from 242 to 123, and at $v=0.01$ it lowers $f$ from 0.71 to 0.55 with no change in volume fraction.

\section{How far the model can be trusted}

The cell, optics, thickness and tilt width are rough typical values for a textured AlN film. Oriented fractions of 1\% or 10\% are far below what is wanted in a piezoelectric film; they serve here to expose the response of $f$. The following estimates refer to the aligned $2^\circ$ film at $v=0.01$, where $f=0.710$, with one change made at a time.

Using $P_0=0.135$, appropriate to a thick powder, gives $f=0.718$. A thermal parameter $B=0.004$ nm$^2$, in the intensity factor $\exp(-2B\sin^2\theta/\lambda^2)$, where $\lambda$ is the wavelength, gives 0.713. A rough dispersion correction of $0.2+0.2i$ electrons for Al gives 0.709 if the textured grains have both polarities in equal amounts; for a single polarity 002 and $00\bar2$ differ, and $f$ shifts by about $\pm0.003$ from this value. Primary extinction has its full effect only if the textured grains scatter coherently through the full thickness $t$ and are also much wider than $t/\tan\theta\simeq3$ $\mu$m. In that limit, with polarization neglected, it multiplies their 002 intensity by about 0.86; with the corresponding factor for 004, $f$ falls to 0.68. In columns 200 nm wide or less the beams leave through the sides, and the loss at 002 is below 0.1\%. Among these estimates, the $1^\circ$ misalignment discussed above has the largest effect. None brings $f$ near the volume fraction of 0.01.

Real films can also violate uniformity in depth, for example through a differently oriented layer near the substrate. Then $v$ is at best a thickness average, and a single number does not describe the film.

\section{What the authors could report instead}

At fixed $A$, Eq.~(\ref{main}) gives $df/dv=A/D^2$, which is positive for $A>0$. The factor may therefore rank films by oriented volume if their tilt distribution, alignment, optics, thickness and scan range are the same. If the texture is narrow enough that its grains add nothing appreciable to lines outside the $00l$ series, $v$ itself can be obtained by measuring $A$ with a random reference and a fully textured reference under those same conditions, and using it in Eq.~(\ref{odds}). A textured reference with a different tilt width will not do: the two textures above differ in $A$ by a factor of about 4.6.

A $00l$ pole figure offers another route. After correction for instrumental losses and normalization to unit mean over the hemisphere, its density at tilt $\chi$ is
\begin{equation}
g(\chi)=(1-v)+2\pi v\,p(\chi).
\end{equation}
If $p$ is negligible beyond the texture peak, this leaves a plateau of height $1-v$. Extended tails raise the plateau: for the extended-tail density of the previous sections, its mean between $30^\circ$ and $80^\circ$ is higher by about $0.035v$, which matters when the random fraction is small. In the simulated sample with $v=0.05$, the mean between $30^\circ$ and $80^\circ$ is 0.952, against the expected 0.950. The inferred $v$ is 0.048, an error of about 4\% relative to the true value. This is counting noise, about two standard deviations for 500\,000 grains. The method requires a uniform random component and a fully resolved central peak, since an underestimated peak spoils the normalization. In AlN it also requires that 002 stay separated from 101, which lies only $1.9^\circ$ away in $2\theta$: the textured grains place their 101 ring at a tilt of $61.6^\circ$, and each 1\% of it that enters the 002 window raises the mean between $30^\circ$ and $80^\circ$ by about $0.02v$.

I therefore ask the authors to withdraw the statement that 96\% of the volume is oriented. They may keep $f=0.964$ as an intensity-based index, stated with the scan range, optics, alignment and tilt distribution, or determine the volume fraction by one of these two routes. The numerical output below gives the line intensities and most of the values used in this comment.

\section*{Calculated quantities}
\begin{verbatim}
AlN cell a, c = 0.311, 0.498 nm; u = 0.382
wavelength = 0.1541 nm; film thickness = 1000 nm
absorption coefficient = 1.20e-05 1/nm; mu*t = 0.0120
scan range 2theta = 30 to 80 deg
full divergence = 0.50 deg; Soller half-base = 2.50 deg
tilt FWHM = 2.00 deg; sigma = 0.849 deg
electrons in Al, N densities = 13.0000, 7.0000
random film: line, 2theta (deg), share of summed intensity (%)
  100  33.25  27.19
  002  36.05  15.75
  101  37.96  23.26
  102  49.85  6.44
  110  59.41  9.85
  103  66.08  7.97
  200  69.80  1.25
  112  71.49  5.89
  201  72.70  2.11
  004  76.47  0.28
P0 of random film = 0.1603
perfect texture: G(002), G(004) = 6808, 13616
2-deg film: G(002), G(004) = 1489, 2596
2-deg film, ray quadrature: G(002) = 1488
A perfect = 1110.6; A 2-deg film = 241.9
volume fraction v, f perfect, f 2-deg film
  0.001  0.52645  0.19491
  0.010  0.91816  0.70956
  0.100  0.99196  0.96412
  0.500  0.99910  0.99588
f = 0.9 means v = 0.804 % perfect, 3.588 % 2-deg film
2-deg film, v=0.5: strongest non-00l line / 002 = 1.16e-03
grain count, v=0.05, sigma=4 deg, cone=5 deg
  f counted = 0.5429; f from law = 0.5458; A = 22.83
  pole-figure plateau = 0.9518 times random; 1-v = 0.9500
broad texture sigma=15 deg, v=1: f = 0.9260; counted = 0.9206
neglected effects, 2-deg film, v=0.01: base f = 0.7096
  thick-powder P0 = 0.1346; resulting f = 0.7182
  thermal B = 0.0040 nm^2: f = 0.7129
  Al dispersion 0.2+0.2i electrons: f = 0.7086
  002 extinction factor = 0.861: f = 0.6789
  1-deg misalignment: A = 123.2; f = 0.5545
  nearest other pole = 31.6 deg from c; log10(leak gain) = -290
\end{verbatim}
